# Choosing the Time Window for Superdiffusion in an Open Antidot Lattice: a program that tests the result

```python
"""
Result under test: for hard disks (radius R) on a square lattice (period a = 1)
with only the axis corridors (width w = 1 - 2R) open, the mean-square
displacement of unit-speed particles in equilibrium is
    MSD(t) = 4 K t ln t + C t + o(t),   K = w^2 / (pi A),   A = 1 - pi R^2.
Symbols: P(s) survival probability of the residual free path; r2 squared
displacement; Z sum of squared flight lengths clipped to the time window;
F(t) = 2 int_0^t (t-s) P(s) ds = mean of Z; G = mean of (r2 - Z);
M = MSD / t. Lengths are in a and times in a/v until the device section.
"""
import numpy as np
from scipy import constants as const

R = 0.375
w = 1 - 2 * R
A = 1 - np.pi * R**2
K = w**2 / (np.pi * A)
B = 4 * K
times = 2.0 ** np.arange(2, 10)          # 4 ... 512
n_times = len(times)
t_max = times[-1]


def free_paths(x, y, theta, limit):
    """First-collision distance, capped at limit, for 0 < theta < pi/4."""
    vx, vy = np.cos(theta), np.sin(theta)
    path = np.zeros(len(x))
    result = np.full(len(x), limit)
    index = np.arange(len(x))
    while index.size:
        b = x * vx + y * vy
        disc = b * b - (x * x + y * y - R * R)
        hit = (b < 0) & (disc > 0)
        distance = path[hit] - b[hit] - np.sqrt(disc[hit])
        result[index[hit]] = np.minimum(limit, distance)
        keep = ~hit & (path < limit)
        x, y, vx, vy = x[keep], y[keep], vx[keep], vy[keep]
        path, index = path[keep], index[keep]
        tx, ty = (0.5 - x) / vx, (0.5 - y) / vy
        step = np.minimum(tx, ty)
        x = np.where(tx <= ty, -0.5, x + vx * step)
        y = np.where(tx > ty, -0.5, y + vy * step)
        path = path + step
    return result


def simulate(n, rng):
    """Event-driven flow; returns r2 and Z at all times, hits, total path."""
    x = rng.uniform(-0.5, 0.5, 4 * n)
    y = rng.uniform(-0.5, 0.5, 4 * n)
    outside = np.flatnonzero(x * x + y * y > R * R)[:n]
    assert len(outside) == n
    x, y = x[outside], y[outside]
    x_start, y_start = x.copy(), y.copy()
    angle = rng.uniform(0, 2 * np.pi, n)
    vx, vy = np.cos(angle), np.sin(angle)
    cell_x, cell_y = np.zeros(n), np.zeros(n)
    clock, flight_start, squares = np.zeros(n), np.zeros(n), np.zeros(n)
    level = np.zeros(n, dtype=int)
    targets = np.append(times, np.inf)
    next_time = targets[level]
    r2, Z = np.zeros((n_times, n)), np.zeros((n_times, n))
    recorded, hits, steps = 0, 0, 0
    while recorded < n * n_times:
        steps += 1
        assert steps < 8 * t_max, "a particle has stalled"
        # collision with the disk at the centre of the present cell, if any
        b = x * vx + y * vy
        disc = b * b - (x * x + y * y - R * R)
        hit = (b < 0) & (disc > 0)
        s_hit = hit * (-b - np.sqrt(np.maximum(disc, 0)))
        x1, y1 = x + vx * s_hit, y + vy * s_hit
        # dividing by the computed length squared keeps the speed stable
        kick = hit * 2 * (vx * x1 + vy * y1) / (x1 * x1 + y1 * y1)
        ux, uy = vx - kick * x1, vy - kick * y1
        hit_time = clock + s_hit
        flight = hit * (hit_time - flight_start)
        new_squares = squares + flight * flight
        new_start = flight_start + flight
        hits += np.count_nonzero(hit)
        # straight run to the cell boundary
        half_x, half_y = np.copysign(0.5, ux), np.copysign(0.5, uy)
        tx, ty = (half_x - x1) / ux, (half_y - y1) / uy
        cross_x = tx < ty
        s_out = np.minimum(tx, ty)
        new_clock = hit_time + s_out
        # record particles whose next measuring time lies inside this step
        i = np.flatnonzero(new_clock >= next_time)
        if i.size:
            T = next_time[i]
            late = T >= hit_time[i]
            after, before = T - hit_time[i], T - clock[i]
            px = np.where(late, x1[i] + ux[i] * after, x[i] + vx[i] * before)
            py = np.where(late, y1[i] + uy[i] * after, y[i] + vy[i] * before)
            px += cell_x[i] - x_start[i]
            py += cell_y[i] - y_start[i]
            r2[level[i], i] = px * px + py * py
            Z[level[i], i] = np.where(late,
                                      new_squares[i] + (T - new_start[i])**2,
                                      squares[i] + (T - flight_start[i])**2)
            level[i] += 1
            next_time[i] = targets[level[i]]
            recorded += i.size
        x = np.where(cross_x, -half_x, x1 + ux * s_out)
        y = np.where(cross_x, y1 + uy * s_out, -half_y)
        cell_x += 2 * half_x * cross_x
        cell_y += 2 * half_y * ~cross_x
        vx, vy, clock = ux, uy, new_clock
        squares, flight_start = new_squares, new_start
    assert np.max(np.abs(vx * vx + vy * vy - 1)) < 1e-9
    return r2, Z, hits, clock.sum()


# ---- ray quadrature of the free-path law, dense near the corridor axis ----
golden = 1.22074408460576
number = np.arange(1, 2**18 + 1)
u1, u2, u3 = [(0.5 + number * golden**(-j)) % 1 for j in (1, 2, 3)]
free = (u1 - 0.5)**2 + (u2 - 0.5)**2 > R * R
eps = w / t_max
log_range = np.log(1 + np.pi / 4 / eps)
theta = eps * np.expm1(u3[free] * log_range)
weight = log_range * (theta + eps) / (np.pi / 4)
tau = free_paths(u1[free] - 0.5, u2[free] - 0.5, theta, t_max)


def survival(s):
    return np.mean(weight * (tau >= s))


F = np.array([np.mean(weight * (2 * t * np.minimum(tau, t)
                                - np.minimum(tau, t)**2)) for t in times])
tail = {s: s * survival(s) for s in (16, 64, 256)}
assert abs(tail[256] / (2 * K) - 1) < 0.02
largest_angle = theta[tau > 32].max()
angle_bound = w / (32 - 2.01)
assert largest_angle < angle_bound
F_slope = (F[-1] / times[-1] - F[-2] / times[-2]) / np.log(2)
assert abs(F_slope / B - 1) < 0.05

# ---- event-driven simulation ----
rng = np.random.default_rng(2024)
runs = [simulate(8192, rng) for _ in range(4)]
r2 = np.concatenate([run[0] for run in runs], axis=1)
Z = np.concatenate([run[1] for run in runs], axis=1)
n_total = r2.shape[1]
mean_path = sum(run[3] for run in runs) / sum(run[2] for run in runs)
assert abs(mean_path / (A / (2 * R)) - 1) < 0.01


def mean_and_error(samples):
    return (samples.mean(axis=1) / times,
            samples.std(axis=1) / np.sqrt(n_total) / times)


raw, raw_err = mean_and_error(r2)
G, G_err = mean_and_error(r2 - Z)
Z_mean, Z_err = mean_and_error(Z)
M = F / times + G
for k in (1, 2, 4):                       # times 8, 16, 64
    assert abs(Z_mean[k] - F[k] / times[k]) < 5 * Z_err[k]
assert G_err[-1] < 0.5 * raw_err[-1]      # rare-flight noise is removed

log_t = np.log(times)
G_slope = (G[-1] - G[4]) / np.log(8)
M_slope = (M[-1] - M[4]) / np.log(8)
slope_err = np.hypot(G_err[-1], G_err[4]) / np.log(8)
assert abs(G_slope) < 0.2 * B
assert abs(M_slope / B - 1) < 0.2

# ---- finite-time fitting bias ----
early, late = slice(2, 5), slice(5, 8)    # 16..64 and 128..512
alpha_early = 1 + np.polyfit(log_t[early], np.log(M[early]), 1)[0]
alpha_late = 1 + np.polyfit(log_t[late], np.log(M[late]), 1)[0]
alpha_law = 1 + B / M[6]
assert alpha_early > alpha_late > 1
assert abs(alpha_late - alpha_law) < 0.03
log_guess = np.polyval(np.polyfit(log_t[early], M[early], 1), log_t[-1])
power_guess = np.exp(np.polyval(np.polyfit(log_t[early], np.log(M[early]), 1),
                                log_t[-1]))
assert abs(log_guess - M[-1]) < abs(power_guess - M[-1])
C = M[-1] - B * log_t[-1]
t_exponent = np.exp(20 - C / B)           # local exponent has fallen to 1.05
uncollided = np.count_nonzero(Z[-1] == t_max**2)

# ---- device numbers: GaAs/AlGaAs, rough typical values ----
a_nm, density_cm2, mobility_cm2, mass_ratio, temperature = 1000., 3e11, 5e6, 0.067, 1.
a_m, w_m = a_nm * 1e-9, w * a_nm * 1e-9
mass = mass_ratio * const.m_e
k_F = np.sqrt(2 * np.pi * density_cm2 * 1e4)
v_F = const.hbar * k_F / mass
E_F = 0.5 * mass * v_F**2
kT = const.k * temperature
wavelength = 2 * np.pi / k_F
l_imp = v_F * mobility_cm2 * 1e-4 * mass / const.e
l_small = (1.5 * w_m**2 * l_imp)**(1 / 3)
# direct covariance sum for angular diffusion <theta theta'> = 2 min(s,s')/l
grid = (np.arange(800) + 0.5) * l_small / 800
spread = (2 / l_imp) * np.minimum.outer(grid, grid).sum() * (l_small / 800)**2
assert abs(spread / w_m**2 - 1) < 1e-3
l_ee = v_F * const.hbar * E_F / kT**2
stray_field = 50e-6
r_c = const.hbar * k_F / (const.e * stray_field)
l_field = np.sqrt(2 * r_c * w_m)
R_off = R + 5 / a_nm
K_off = (1 - 2 * R_off)**2 / (np.pi * (1 - np.pi * R_off**2))

print(f"R/a = {R}, w/a = {w}, free area A/a^2 = {A:.4f}")
print(f"K/a = {K:.5f}, predicted slope B = 4K/a = {B:.4f}")
print(f"diagonal corridor width / a = {1/np.sqrt(2) - 2*R:.4f} (closed)")
print(f"mean free path / a: simulated {mean_path:.4f}, A/(2R) {A/(2*R):.4f}")
for s, value in tail.items():
    print(f"s P(s)/a at s = {s} a: {value:.5f}")
print(f"predicted limit 2K/a = {2*K:.5f}")
print(f"largest angle, flights > 32 a: {largest_angle:.5f} rad")
print(f"corridor bound on that angle: {angle_bound:.5f} rad")
print(f"trajectories: {n_total}, rays: {len(tau)}")
print("All columns below are divided by a*v*t (dimensionless)")
print("vt/a  raw MSD  error   F       G       error   M=F+G")
for k in range(n_times):
    print(f"{times[k]:4.0f}  {raw[k]:.4f}  {raw_err[k]:.4f}  {F[k]/times[k]:.4f}"
          f"  {G[k]:.4f}  {G_err[k]:.4f}  {M[k]:.4f}")
print(f"mean Z/(avt) at 16 a: {Z_mean[2]:.4f} +- {Z_err[2]:.4f}")
print(f"mean Z/(avt) at 64 a: {Z_mean[4]:.4f} +- {Z_err[4]:.4f}")
print(f"uncollided at 512 a: {uncollided}, expected {n_total*survival(t_max):.1f}")
print(f"log slope of F, 256-512: {F_slope:.4f}")
print(f"log slope of G, 64-512: {G_slope:.4f} +- {slope_err:.4f}")
print(f"log slope of M, 64-512: {M_slope:.4f} +- {slope_err:.4f}")
print(f"fitted exponent, 16-64: {alpha_early:.4f}")
print(f"fitted exponent, 128-512: {alpha_late:.4f}")
print(f"exponent 1 + B/M at 256: {alpha_law:.4f}")
print(f"M/ln(vt/a) at 512 (no linear term): {M[-1]/log_t[-1]:.4f}")
print(f"M at 512 from 16-64: log law {log_guess:.4f}, power {power_guess:.4f}")
print(f"linear coefficient C = {C:.4f}")
print(f"vt/a where the exponent reaches 1.05: {t_exponent:.1e}")
print(f"Device: a = {a_nm:.0f} nm, R = {R*a_nm:.0f} nm, w = {w*a_nm:.0f} nm")
print(f"density {density_cm2:.0e} cm^-2, mobility {mobility_cm2:.0e} cm2/Vs")
print(f"mass ratio {mass_ratio}, temperature {temperature:.0f} K")
print(f"v_F = {v_F*100:.3e} cm/s, a/v_F = {a_m/v_F*1e12:.3f} ps")
print(f"E_F = {E_F/const.e*1e3:.2f} meV, kT/E_F = {kT/E_F:.4f}")
print(f"time for vt = 32 a: {32*a_m/v_F*1e12:.1f} ps")
print(f"MSD at vt = 32 a: {M[3]*32*a_m**2*1e12:.2f} um^2")
print(f"MSD/(4t) at vt = 32 a: {M[3]*a_m*v_F/4*1e4:.1f} cm^2/s")
print(f"Fermi wavelength {wavelength*1e9:.1f} nm, modes 2w/lambda {2*w_m/wavelength:.1f}")
print(f"diffraction length w^2/lambda: {w_m**2/wavelength*1e6:.2f} um")
print(f"impurity transport length: {l_imp*1e6:.1f} um")
print(f"small-angle scattering spreads by w after {l_small*1e6:.2f} um")
print(f"bare electron-electron length (no prefactor or logarithm, several times too long): {l_ee*1e6:.0f} um")
print(f"stray field {stray_field*1e6:.0f} uT bends by w after {l_field*1e6:.1f} um")
print(f"K change for R + 5 nm: {100*(K_off/K - 1):.1f} %")
print("no test failed")
```

Running it gives:

```
R/a = 0.375, w/a = 0.25, free area A/a^2 = 0.5582
K/a = 0.03564, predicted slope B = 4K/a = 0.1426
diagonal corridor width / a = -0.0429 (closed)
mean free path / a: simulated 0.7450, A/(2R) 0.7443
s P(s)/a at s = 16 a: 0.07544
s P(s)/a at s = 64 a: 0.07221
s P(s)/a at s = 256 a: 0.07154
predicted limit 2K/a = 0.07128
largest angle, flights > 32 a: 0.00796 rad
corridor bound on that angle: 0.00834 rad
trajectories: 32768, rays: 146341
All columns below are divided by a*v*t (dimensionless)
vt/a  raw MSD  error   F       G       error   M=F+G
   4  0.8823  0.0053  1.0510  -0.1678  0.0034  0.8832
   8  1.0774  0.0078  1.2115  -0.1314  0.0045  1.0801
  16  1.2592  0.0108  1.3471  -0.0874  0.0056  1.2596
  32  1.4066  0.0143  1.4672  -0.0551  0.0066  1.4121
  64  1.5596  0.0194  1.5780  -0.0219  0.0074  1.5561
 128  1.6958  0.0279  1.6836  -0.0083  0.0082  1.6753
 256  1.8224  0.0382  1.7862  0.0087  0.0088  1.7950
 512  1.9691  0.0593  1.8872  0.0227  0.0092  1.9099
mean Z/(avt) at 16 a: 1.3467 +- 0.0080
mean Z/(avt) at 64 a: 1.5815 +- 0.0168
uncollided at 512 a: 9, expected 4.6
log slope of F, 256-512: 0.1456
log slope of G, 64-512: 0.0215 +- 0.0057
log slope of M, 64-512: 0.1701 +- 0.0057
fitted exponent, 16-64: 1.1525
fitted exponent, 128-512: 1.0945
exponent 1 + B/M at 256: 1.0794
M/ln(vt/a) at 512 (no linear term): 0.3062
M at 512 from 16-64: log law 2.0023, power 2.1428
linear coefficient C = 1.0206
vt/a where the exponent reaches 1.05: 3.8e+05
Device: a = 1000 nm, R = 375 nm, w = 250 nm
density 3e+11 cm^-2, mobility 5e+06 cm2/Vs
mass ratio 0.067, temperature 1 K
v_F = 2.372e+07 cm/s, a/v_F = 4.215 ps
E_F = 10.72 meV, kT/E_F = 0.0080
time for vt = 32 a: 134.9 ps
MSD at vt = 32 a: 45.19 um^2
MSD/(4t) at vt = 32 a: 837.5 cm^2/s
Fermi wavelength 45.8 nm, modes 2w/lambda 10.9
diffraction length w^2/lambda: 1.37 um
impurity transport length: 45.2 um
small-angle scattering spreads by w after 1.62 um
bare electron-electron length (no prefactor or logarithm, several times too long): 225 um
stray field 50 uT bends by w after 30.1 um
K change for R + 5 nm: -5.8 %
no test failed
```
